\section*{Finite pumping speed in thermal desorption: the one-way pump assumption}

\subsection*{Statement}

A sample of area $A$ desorbs gas at the rate $R$ (molecules per area and time) during a linear ramp $T=T_0+\beta t$. The chamber has volume $V$, the pump has speed $S_p$ (volume per time), and $\tau_p=V/S_p$. The symbols $p$ and $p_f$ denote the pressure rises above steady baselines in the chamber and in the fore-line behind the pump. The usual correction for finite pumping speed,
\begin{equation}
R=\frac{S_p}{A k_B T_g}\left(p+\tau_p\frac{dp}{dt}\right),
\label{eq:oneway}
\end{equation}
assumes that the pump is one-way: the removed throughput is $S_p\,p$, whatever the pressure behind the pump.

Let the pump instead have a finite compression ratio $K$, and let the fore-line have volume $V_f$ and be emptied at speed $S_f$. With
\begin{equation}
\varepsilon=\frac{S_p}{K S_f},\qquad \tau_f=\frac{V_f}{S_f},
\label{eq:defs}
\end{equation}
the rate to first order in $\varepsilon$ is
\begin{equation}
R=\frac{S_p}{A k_B T_g}\left[p+\tau_p\frac{dp}{dt}
-\frac{\varepsilon}{\tau_f}\int_0^\infty e^{-u/\tau_f}\,p(t-u)\,du\right].
\label{eq:corrected}
\end{equation}
Relative to the rate peak, the mean of the pressure peak on the temperature axis is shifted by $\delta$ and its variance is larger by $\Delta$:
\begin{align}
\delta&=\beta\left[\tau_p+\varepsilon(\tau_p+\tau_f)\right]+O(\varepsilon^2),
\label{eq:mean}\\
\Delta&=\beta^2\left[\tau_p^2+2\varepsilon(\tau_p^2+\tau_p\tau_f+\tau_f^2)\right]+O(\varepsilon^2).
\label{eq:var}
\end{align}
For $\varepsilon=0$ these are the one-way results $\beta\tau_p$ and $(\beta\tau_p)^2$.

\subsection*{Premises}

Both volumes are well mixed and at the same constant gas temperature $T_g$. The walls neither take up nor release gas in response to the peak. $S_p$, $S_f$ and $K$ are constant, and the fore-pump is itself one-way. Both pressure rises start from zero. For the moments, the rate peak has a finite mean and variance, the pressure is recorded until both rises have decayed, and the ramp stays linear throughout.

\subsection*{Where the assumption enters}

Write $G=A k_B T_g R$ for the desorbed throughput and $Q$ for the net throughput of the pump. The chamber balance is
\begin{equation}
V\frac{dp}{dt}=G-Q .
\label{eq:chamber}
\end{equation}
Setting $Q=S_p\,p$ gives Eq.~\eqref{eq:oneway}; this is the step at which the assumption enters. A linear pump with backflow has
\begin{equation}
Q=S_p\left(p-\frac{p_f}{K}\right),
\label{eq:pump}
\end{equation}
so that $p_f=Kp$ when the net throughput vanishes, which defines $K$. The one-way pump is the limit $K\to\infty$ at fixed $S_f$.

\subsection*{Proof of the corrected rate}

The fore-line balance is $V_f\,dp_f/dt=Q-S_f\,p_f$. With Eq.~\eqref{eq:pump} it becomes
\begin{equation}
V_f\frac{dp_f}{dt}=S_p\,p-(1+\varepsilon)S_f\,p_f ,
\label{eq:foreline}
\end{equation}
whose solution, starting from zero, is
\begin{equation}
\frac{p_f(t)}{K}=\frac{\varepsilon}{\tau_f}\int_0^\infty
e^{-(1+\varepsilon)u/\tau_f}\,p(t-u)\,du .
\label{eq:memory}
\end{equation}
Equations \eqref{eq:chamber} and \eqref{eq:pump} give $G=S_p(p+\tau_p\,dp/dt-p_f/K)$. Replacing $1+\varepsilon$ by 1 in the exponent changes this at order $\varepsilon^2$ and yields Eq.~\eqref{eq:corrected}. The correction is a memory term: gas already pumped returns with the time constant of the fore-line.

\subsection*{Proof of the moments}

Take Laplace transforms, $\hat p(s)=\int_0^\infty e^{-st}p(t)\,dt$ and likewise for $G$. Eliminating $\hat p_f$ gives
\begin{equation}
S_p\,\hat p(s)=\frac{\hat G(s)}{d(s)},\qquad
d(s)=1+\tau_p s-\frac{\varepsilon}{1+\varepsilon+\tau_f s}.
\label{eq:transfer}
\end{equation}
Since $d(0)=1/(1+\varepsilon)$, the areas obey
\begin{equation}
S_p\int p\,dt=(1+\varepsilon)\int G\,dt .
\label{eq:area}
\end{equation}
The one-way formula therefore overstates the desorbed amount by the fraction $\varepsilon$.

The mean time of a peak is minus the first derivative of the logarithm of its transform at $s=0$, and its variance is the second derivative. The mean delay $m$ and the added time variance $v$ are thus
\begin{align}
m&=\frac{d'(0)}{d(0)}=(1+\varepsilon)\tau_p+\frac{\varepsilon\tau_f}{1+\varepsilon},
\label{eq:m}\\
v&=m^2-\frac{d''(0)}{d(0)}=m^2+\frac{2\varepsilon\tau_f^2}{(1+\varepsilon)^2}.
\label{eq:v}
\end{align}
The ramp turns these into $\delta=\beta m$ and $\Delta=\beta^2 v$, and expansion in $\varepsilon$ gives Eqs.~\eqref{eq:mean} and \eqref{eq:var}.

For a rate peak that is smooth on the scale of its width $W$, the maximum follows the same shift to first order when $\beta\tau_p$ and $\beta\tau_f$ are both small against $W$. Expanding $1/d(s)$ to first order in $s$ gives $S_p\,p(t)\approx(1+\varepsilon)[G(t)-m\,G'(t)]$, which to this order is $(1+\varepsilon)G(t-m)$.

\subsection*{Size for hydrogen in a turbopumped chamber}

Take H$_2$ in a chamber of 50 L heated at 5 K/s. The gas enters the equations through $S_p$, $K$ and $S_f$. The pumping system is a model with assumed values: $S_p$ = 200 L/s, $K$ = 10000, $S_f$ = 1 L/s and $V_f$ = 2 L. They give $\tau_p$ = 0.25 s, $\tau_f$ = 2.0 s and $\varepsilon$ = 0.020. In the table, the last column evaluates Eqs.~\eqref{eq:area}, \eqref{eq:m} and \eqref{eq:v} without expansion.

\begin{center}
\begin{tabular}{lccc}
Quantity & One-way pump & First correction & Unexpanded total\\
\hline
$S_p\int p\,dt\,/\int G\,dt$ & 1 & 0.020 & 1.02\\
Shift of the mean (K) & 1.25 & 0.225 & 1.47\\
Added variance (K$^2$) & 1.56 & 4.56 & 6.01
\end{tabular}
\end{center}

The correction to the desorbed amount is 2.0 percent, whereas the correction to the shift is 18 percent of the one-way shift. The correction to the variance is 2.9 times the one-way term. The later moments are more sensitive because the returning gas, though small in amount, is delayed by $\tau_f$, which here is longer than $\tau_p$.

For a Gaussian rate peak with an assumed standard deviation $W$ = 40 K, the pressure maximum lies above the rate maximum by between 0.95 and 1 times the shift of the mean $\beta m$, that is, by between 1.40 K and 1.47 K. The one-way shift lies below this interval. The total added variance is 0.38 percent of $W^2$.

\subsection*{Consequence for calibration}

A steady leak of throughput $G$ gives $p=(1+\varepsilon)G/S_p$, so the speed it measures is $S_{\mathrm{cal}}=S_p/(1+\varepsilon)$. Used in Eq.~\eqref{eq:oneway}, with $\tau_p$ replaced by $V/S_{\mathrm{cal}}$, this speed yields the correct desorbed amount. The reconstructed rate still has its mean too high by
\begin{equation}
\beta\left(m-\frac{V}{S_{\mathrm{cal}}}\right)=\frac{\beta\,\varepsilon\,\tau_f}{1+\varepsilon},
\label{eq:residual}
\end{equation}
which is 0.196 K in the model. A steady calibration thus absorbs the backflow in the area and leaves its delay.